# Plasmon band of a layered electron gas

**Lecturer:** Take an infinite stack of identical doped quantum wells in a semiconductor, at $z=ld$ with integer $l$. Each well is a sheet of zero thickness with $n$ mobile electrons per area, of charge $-e$ and effective mass $m$, neutralised at equilibrium by fixed charge. Electrons do not tunnel between wells. One real constant $\kappa$ describes the dielectric everywhere. I use SI units; replacing $e^2/4\pi\varepsilon_0$ by $e^2$ gives the Gaussian form.

All perturbations are small and vary as $e^{i(qx-\omega t)}$ with $q>0$. From well to well they gain a phase $e^{ik_zd}$, with $-\pi<k_zd\le\pi$. The claim is

$$\omega^2=\frac{ne^2q}{2\varepsilon_0\kappa m}\,S,\qquad S=\frac{\sinh qd}{\cosh qd-\cos k_zd}.$$

**Student:** Why may I impose that phase, if the electrons cannot move along $z$?

**Lecturer:** The equations are unchanged when the stack is shifted by $d$, so their modes can be chosen as eigenfunctions of that shift. The electric field couples the wells; no electron has to cross.

## First derivation: fields between the wells

**Lecturer:** Neglect retardation. Between wells there is no perturbed charge, so the potential obeys $\phi''=q^2\phi$, the prime meaning $d/dz$. Let $\phi_l$ be its value at well $l$. For $0\le z\le d$,

$$\phi(z)=\frac{\phi_0\sinh q(d-z)+\phi_1\sinh qz}{\sinh qd}.$$

The gap below well 0 has the same form with $\phi_{-1}$ and $\phi_0$. The slopes on the two sides of well 0 are

$$\phi'(0^+)=q\,\frac{\phi_1-\phi_0\cosh qd}{\sinh qd},\qquad
\phi'(0^-)=q\,\frac{\phi_0\cosh qd-\phi_{-1}}{\sinh qd}.$$

Gauss's law relates their difference to the perturbed sheet charge $\sigma_0$:

$$\sigma_0=\varepsilon_0\kappa\,[\phi'(0^-)-\phi'(0^+)]
=\varepsilon_0\kappa q\,\frac{2\phi_0\cosh qd-\phi_1-\phi_{-1}}{\sinh qd}.$$

**Student:** The Coulomb force has a long range. Where are the wells beyond the nearest neighbours?

**Lecturer:** Their charge helps to set $\phi_{-1}$, $\phi_0$ and $\phi_1$. Once these three values are known, the equation in the adjoining gaps fixes the field on both sides of well 0. Now use $\phi_{\pm1}=\phi_0e^{\pm ik_zd}$:

$$\sigma_0=2\varepsilon_0\kappa q\,\frac{\cosh qd-\cos k_zd}{\sinh qd}\,\phi_0=\frac{2\varepsilon_0\kappa q}{S}\,\phi_0.$$

**Student:** That is electrostatics. What brings in the frequency?

**Lecturer:** Newton's law. Let $u$ be the displacement of the electrons along $x$. The field is $E_x=-iq\phi_0$, so without pressure or friction

$$-m\omega^2u=-eE_x=ieq\phi_0,\qquad u=-\frac{ieq}{m\omega^2}\phi_0.$$

Continuity gives the density change $\delta n=-iqnu$. Hence

$$\sigma_0=-e\,\delta n=ienqu=\frac{ne^2q^2}{m\omega^2}\phi_0.$$

Equate the two expressions for $\sigma_0$. A mode has $\phi_0\ne0$, because otherwise $\phi$ would vanish at every well and in every gap. Cancelling $\phi_0$ gives

$$\frac{2\varepsilon_0\kappa q}{S}=\frac{ne^2q^2}{m\omega^2}
\quad\Longrightarrow\quad
\omega^2=\frac{ne^2q}{2\varepsilon_0\kappa m}S.$$

## Second derivation: quantum response and a sum over wells

**Student:** I would like a route that does not treat the electrons as a classical fluid.

**Lecturer:** Then start with the density matrix of one well. Let the electrons have energy $\varepsilon_{\mathbf k}=\hbar^2k^2/2m$ and equilibrium occupation $f_{\mathbf k}$ per spin, with $f_{-\mathbf k}=f_{\mathbf k}$. A potential energy of amplitude $U$ produces, to first order,

$$\hbar\omega\,\rho_{\mathbf k+\mathbf q,\mathbf k}
=(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k})\rho_{\mathbf k+\mathbf q,\mathbf k}
+U(f_{\mathbf k}-f_{\mathbf k+\mathbf q}).$$

Summing over states and two spins in area $A$ gives $\delta n=\Pi U$, where

$$\Pi=\frac2A\sum_{\mathbf k}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\hbar\omega+\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}}.$$

In the term with $f_{\mathbf k+\mathbf q}$, rename $\mathbf k\to-\mathbf k-\mathbf q$. With $\Delta_{\mathbf k}=\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}=\hbar^2(q^2+2\mathbf k\cdot\mathbf q)/2m$,

$$\Pi=\frac2A\sum_{\mathbf k}f_{\mathbf k}\frac{2\Delta_{\mathbf k}}{(\hbar\omega)^2-\Delta_{\mathbf k}^2}.$$

Assume $|\Delta_{\mathbf k}|\ll\hbar\omega$ for the occupied states and keep the leading term. The part with $\mathbf k\cdot\mathbf q$ sums to zero, and $(2/A)\sum f_{\mathbf k}=n$, so

$$\Pi=\frac{2}{(\hbar\omega)^2}\,n\,\frac{\hbar^2q^2}{2m}=\frac{nq^2}{m\omega^2}.$$

**Student:** Planck's constant has gone. Did quantum mechanics do anything?

**Lecturer:** It cancels in this leading term. It remains in the terms we dropped, and we shall use them to test the expansion.

Next comes the interaction. The three-dimensional Fourier transform of the Coulomb energy is $e^2/[\varepsilon_0\kappa(q^2+p^2)]$. Transforming $p$ back to a separation $ld$ gives

$$v_l=\int_{-\infty}^{\infty}\frac{dp}{2\pi}\,\frac{e^2e^{ipld}}{\varepsilon_0\kappa(q^2+p^2)}
=\frac{e^2}{2\varepsilon_0\kappa q}e^{-q|l|d}.$$

In the random-phase approximation, each well responds to the average potential energy produced by all wells. There is no external drive, so

$$U_0=\sum_lv_l\,\delta n_l=\delta n_0\,\frac{e^2}{2\varepsilon_0\kappa q}\sum_{l=-\infty}^{\infty}e^{-q|l|d}e^{ik_zld}.$$

**Student:** Show me that this sum is the same $S$.

**Lecturer:** Put $w=e^{-qd+ik_zd}$, so $|w|<1$. The positive and negative $l$ form two geometric series:

$$1+\frac{w}{1-w}+\frac{w^*}{1-w^*}
=\frac{1-|w|^2}{|1-w|^2}
=\frac{1-e^{-2qd}}{1-2e^{-qd}\cos k_zd+e^{-2qd}}.$$

Multiplying numerator and denominator by $e^{qd}/2$ gives $S$. Insert $U_0$ into $\delta n_0=\Pi U_0$ and cancel $\delta n_0\ne0$:

$$1=\frac{nq^2}{m\omega^2}\,\frac{e^2}{2\varepsilon_0\kappa q}\,S
\quad\Longrightarrow\quad
\omega^2=\frac{ne^2q}{2\varepsilon_0\kappa m}S.$$

## Reading the band

**Student:** Is the mode at $k_z=0$ the bulk plasmon?

**Lecturer:** In the limit $qd\to0$, yes. Define $\omega_p^2=ne^2/(\varepsilon_0\kappa md)$, the squared plasma frequency for the mean volume density $n/d$. Then $\omega^2=\omega_p^2(qd/2)S$. At $k_z=0$,

$$\omega^2=\omega_p^2\,\frac{qd}{2}\coth\frac{qd}{2}\;\longrightarrow\;\omega_p^2\qquad(qd\to0).$$

For fixed $k_z\ne0$, the same limit of small $q$ gives an acoustic mode:

$$\omega\to sq,\qquad s=\frac{\omega_pd}{2|\sin(k_zd/2)|}.$$

**Student:** So which is it at long wavelength, a finite frequency or zero?

**Lecturer:** It depends on the direction of approach. When $qd$ and $k_zd$ are both small, $\sinh qd\to qd$ and $\cosh qd-\cos k_zd\to(q^2+k_z^2)d^2/2$. Therefore

$$\omega^2\to\omega_p^2\,\frac{q^2}{q^2+k_z^2}.$$

Setting $k_z=0$ first leaves $\omega_p^2$; sending $q$ to zero first leaves zero.

At fixed $q$, $S$ falls from $\coth(qd/2)$ at $k_z=0$ to $\tanh(qd/2)$ at $k_zd=\pi$. Both edges tend to 1 for $qd\gg1$, which leaves the single-well law $\omega^2=ne^2q/(2\varepsilon_0\kappa m)$. At $qd$ = 5, the edge frequencies are 1.007 and 0.9933 times the single-well frequency.

**Student:** Give me energies for one stack.

**Lecturer:** Take a model with assumed values $n$ = 10¹² cm⁻², $m/m_e$ = 0.2, $\kappa$ = 10 and $d$ = 50 nm. Then $\hbar\omega_p$ = 11.7 meV. At $qd$ = 0.2 the formula gives:

| $k_zd$ | $\hbar\omega$ (meV) |
|---|---|
| $0$ | 11.8 |
| $\pi/2$ | 1.65 |
| $\pi$ | 1.17 |

## What each route assumes

**Student:** The lowest mode worries me. Is $\hbar\omega$ still large compared with $\Delta_{\mathbf k}$?

**Lecturer:** Keep the next term of $\Pi$. At zero temperature, with two spins and one valley, the occupied states fill a disk of radius $k_F=\sqrt{2\pi n}$; let $v_F=\hbar k_F/m$. Averaging $\Delta_{\mathbf k}^3$ over the disk gives

$$\Pi=\frac{nq^2}{m\omega^2}\left[1+\frac34\frac{q^2v_F^2}{\omega^2}+\left(\frac{\hbar q^2}{2m\omega}\right)^2+\dots\right].$$

For the model's mode at $k_zd=\pi$, the two correction terms add up to 0.080. On the acoustic branch the test can be written with the effective Bohr radius $a^*=4\pi\varepsilon_0\kappa\hbar^2/(me^2)$:

$$\frac{s^2}{v_F^2}=\frac{d}{2a^*\sin^2(k_zd/2)}.$$

The expansion therefore requires this ratio to be large. In the model it is 9.45 at $k_zd=\pi$.

**Student:** And neglecting retardation?

**Lecturer:** With retardation, the field components between wells obey $f''=(q^2-\kappa\omega^2/c^2)f$ for a nonmagnetic medium. We need $\kappa\omega^2/c^2\ll q^2$. For the highest energy in the table, the ratio of these terms is 0.0022. The limit $qd\to0$ at $k_z=0$ is thus a limit within the electrostatic theory.

**Student:** Then let me separate the premises. Which do both routes share?

**Lecturer:** They share these:

- an infinite periodic stack of sheets with zero thickness and no tunnelling;
- a uniform, real and constant $\kappa$;
- linear response, no scattering and no retardation.

The first route also assumes that the electrons in a well move as a fluid of mass $m$ per electron, driven by the average field, without pressure. It needs neither a band sum nor a sum over distant wells.

The second assumes a parabolic band, an occupation even in $\mathbf k$, the random-phase approximation and $|\Delta_{\mathbf k}|\ll\hbar\omega$. It needs neither a fluid equation nor matching of fields at a well.

**Student:** So the missing pressure in the first route and the dropped terms in the second limit the result in a similar way?

**Lecturer:** Yes: both omit the effect of the electrons' spread of velocities. The second route shows its leading size, $3q^2v_F^2/4\omega^2$ relative to the response we kept.